# Styx Bond Counts for Decaborane in Localized-Bond Analysis: test program

```python
"""Styx bond inventories of neutral boranes B_p H_(p+q).

Result under test: B10H14 has exactly the nonnegative solutions
4620, 3711 and 2802 when all boron valence orbitals are used, all
electrons are paired in bonds, and each boron has a terminal hydrogen.

s = B-H-B bridges, t = three-centre B-B-B bonds,
y = two-centre B-B bonds, x = terminal B-H bonds beyond one per boron.
The reduced algorithm is compared with a direct search over inventories
that satisfy the original atom, electron and orbital totals.
"""
import sympy as sp


def styx_algorithm(p, q):
    """List (s, t, y, x) from the reduced one-parameter solution."""
    if q % 2:
        return []
    half = q // 2
    return [(s, p - s, s - half, q - s)
            for s in range(half, min(p, q) + 1)]


def bond_search(p, q):
    """Search bond counts from the raw supplies of atoms and electrons.

    Each result is (terminal, s, t, y, vacant boron orbitals).
    Terminal bonds are not yet required on every boron.
    """
    hydrogens = p + q
    electrons = 3 * p + hydrogens
    boron_orbitals = 4 * p
    max_bonds = electrons // 2
    found = []
    for terminal in range(max_bonds + 1):
        for s in range(max_bonds - terminal + 1):
            if terminal + s != hydrogens:
                continue
            for t in range(max_bonds - terminal - s + 1):
                for y in range(max_bonds - terminal - s - t + 1):
                    if 2 * (terminal + s + t + y) != electrons:
                        continue
                    used = terminal + 2 * s + 3 * t + 2 * y
                    if used <= boron_orbitals:
                        found.append((terminal, s, t, y,
                                      boron_orbitals - used))
    return found


def strict_search(p, q):
    """Keep full orbital use and at least p terminal hydrogens."""
    return sorted((s, t, y, terminal - p)
                  for terminal, s, t, y, vacant in bond_search(p, q)
                  if vacant == 0 and terminal >= p)


def label(solution):
    return "".join(str(number) for number in solution)


# Symbolic reduction of the three original balances.
P, Q, S, T, Y, X = sp.symbols("p q s t y x")
raw_equations = [
    P + X + S - (P + Q),
    2 * (P + X + S + T + Y) - (3 * P + P + Q),
    P + X + 2 * S + 3 * T + 2 * Y - 4 * P,
]
reduced = sp.solve(raw_equations, [T, Y, X], dict=True)
assert len(reduced) == 1
reduced = reduced[0]
assert sp.simplify(reduced[T] - (P - S)) == 0
assert sp.simplify(reduced[Y] - (S - Q / 2)) == 0
assert sp.simplify(reduced[X] - (Q - S)) == 0
matrix = sp.Matrix(raw_equations).jacobian([S, T, Y, X])
null_vectors = matrix.nullspace()
assert matrix.rank() == 3 and len(null_vectors) == 1
step = null_vectors[0] / null_vectors[0][0]
assert list(step) == [1, -1, 1, -1]

# Compare the algorithm and its count with the direct search.
cases = 0
for boron in range(1, 11):
    for extra in range(0, 9):
        direct = strict_search(boron, extra)
        assert direct == sorted(styx_algorithm(boron, extra))
        if extra % 2 == 0:
            count = max(0, min(boron, extra) - extra // 2 + 1)
            assert len(direct) == count
        else:
            assert direct == []
        cases += 1

# Decaborane.
p, q = 10, 4
solutions = strict_search(p, q)
assert {label(item) for item in solutions} == {"4620", "3711", "2802"}
assert len(solutions) == 3

# Relax one assumption at a time.
all_inventories = bond_search(p, q)
with_vacancies = [item for item in all_inventories if item[0] >= p]
for terminal, s, t, y, vacant in with_vacancies:
    assert vacant == p - s - t
without_terminal_rule = [item for item in all_inventories if item[4] == 0]
relaxed_s = sorted(item[1] for item in without_terminal_rule)
assert relaxed_s == list(range(q // 2, p + 1))
assert len(with_vacancies) > len(solutions)
assert len(without_terminal_rule) > len(solutions)

# A numerical solution can be impossible as a structure.
small_p, small_q = 2, 2
small_solutions = strict_search(small_p, small_q)
impossible = [item for item in small_solutions
              if item[1] > 0 and small_p < 3]
assert [label(item) for item in impossible] == ["1101"]

print("Decaborane B10H14; all values are pure counts")
print("boron atoms p =", p)
print("hydrogen atoms p+q =", p + q)
print("hydrogens beyond one per boron q =", q)
print("valence electrons =", 3 * p + p + q)
print("electron pairs =", (4 * p + q) // 2)
print("boron valence orbitals =", 4 * p)
print("change in (s,t,y,x) when s rises by 1 =",
      tuple(int(value) for value in step))
print("Trial values:")
for trial_s in range(6):
    values = [int(reduced[symbol].subs({P: p, Q: q, S: trial_s}))
              for symbol in (T, Y, X)]
    negative = [name for name, value in zip("tyx", values) if value < 0]
    verdict = "accepted" if not negative else "rejected: negative "
    print(f"s={trial_s} t={values[0]} y={values[1]} x={values[2]}",
          verdict + ",".join(negative))
print("Budgets of the solutions from the direct search:")
for s, t, y, x in reversed(solutions):
    terminal = p + x
    pairs = terminal + s + t + y
    orbitals = terminal + 2 * s + 3 * t + 2 * y
    print(f"styx {label((s, t, y, x))}: terminal H={terminal},",
          f"bridging H={s}, electron pairs={pairs}, B orbitals={orbitals}")
print("number of solutions =", len(solutions))
print("inventories if empty B orbitals are allowed =", len(with_vacancies))
print("inventories if B may lack terminal H =", len(without_terminal_rule))
print("range of s if B may lack terminal H =",
      relaxed_s[0], "to", relaxed_s[-1])
print("formal B2H4 solutions =",
      ", ".join(label(item) for item in small_solutions))
print("B2H4 solution needing three borons =", label(impossible[0]))
print("compositions compared, p=1..10 and q=0..8 =", cases)
print("all good")
```

Output:

```
Decaborane B10H14; all values are pure counts
boron atoms p = 10
hydrogen atoms p+q = 14
hydrogens beyond one per boron q = 4
valence electrons = 44
electron pairs = 22
boron valence orbitals = 40
change in (s,t,y,x) when s rises by 1 = (1, -1, 1, -1)
Trial values:
s=0 t=10 y=-2 x=4 rejected: negative y
s=1 t=9 y=-1 x=3 rejected: negative y
s=2 t=8 y=0 x=2 accepted
s=3 t=7 y=1 x=1 accepted
s=4 t=6 y=2 x=0 accepted
s=5 t=5 y=3 x=-1 rejected: negative x
Budgets of the solutions from the direct search:
styx 4620: terminal H=10, bridging H=4, electron pairs=22, B orbitals=40
styx 3711: terminal H=11, bridging H=3, electron pairs=22, B orbitals=40
styx 2802: terminal H=12, bridging H=2, electron pairs=22, B orbitals=40
number of solutions = 3
inventories if empty B orbitals are allowed = 42
inventories if B may lack terminal H = 9
range of s if B may lack terminal H = 2 to 10
formal B2H4 solutions = 1101, 2010
B2H4 solution needing three borons = 1101
compositions compared, p=1..10 and q=0..8 = 90
all good
```
